**Spin doublets of silicon under strain and gate field**

The program tests that inversion $P$ and time reversal $T$ keep every silicon band twofold degenerate under homogeneous strain, and that a field $F$ across a film can split the pairs at in-plane wavevector $\mathbf k$. It diagonalizes an sp³s* tight-binding Hamiltonian with spin-orbit coupling for the bulk and for (001) films. For 60 random strains, sublattice shifts and wavevectors it asserts that $PT$ is a symmetry and that the pairs stay degenerate; the largest splitting is $2\times10^{-14}$ eV. Unequal sublattices, an odd number of layers and a strain gradient are each asserted to give a splitting without a field. In a 24-layer film the program asserts that the field splitting vanishes without spin-orbit coupling and at time-reversal-invariant wavevectors. It also asserts proportionality to small $F$ and small $k$, the angular law set by the two mirrors, and spin reversal with either $\mathbf k$ or $F$. At 0.5 MV/cm and $k=0.451$ nm⁻¹ along [110], the top hole subband of this model film splits by 1.48 meV. This size is not a prediction for a real channel: it depends on the orbital basis and the surface treatment, and starting the film on the other sublattice exchanges the [110] and [1-10] values. The output also shows a non-monotonic dependence on $k$ and a collision broadening of 31 meV, far larger than the splitting.

## Numerical check

```python
"""
Result under test: homogeneous strain keeps all silicon bands twofold
degenerate at every k, because inversion P and time reversal T both survive.
A field across a film removes P; with spin-orbit coupling the subbands then
split at general k, while T still protects momenta with k equivalent to -k.

Model: nearest-neighbour sp3s* tight binding, orbitals s, px, py, pz, s*,
each with two spins. Parameters are rounded from the established silicon set.
Energies in eV, lengths in nm, wavevectors in 1/nm, fields in MV/cm.
A film is a stack of (001) atomic layers, z is its normal.
"""
import numpy as np
from scipy import constants as const

LATTICE = 0.543
BOND = LATTICE * np.sqrt(3) / 4
ONSITE = np.diag([-4.2, 1.7, 1.7, 1.7, 6.7])
V_SS, V_SP, V_XP, V_PP_SIGMA, V_PP_PI = -2.08, 2.48, 2.33, 2.72, -0.72
SO_COUPLING = 0.03            # lambda in lambda L.S
HYBRID_SHIFT = 30.0           # removes dangling hybrids from the gap
AB = LATTICE / 4 * np.array([[1, 1, 1], [1, -1, -1],
                             [-1, 1, -1], [-1, -1, 1]], float)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], complex)
I2 = np.eye(2)
NO_STRAIN = np.zeros((3, 3))
MV_CM = 0.1                   # 1 MV/cm expressed in V/nm


def spin_orbit(strength):
    """lambda L.S in the real p orbitals."""
    h = np.zeros((10, 10), complex)
    for i in range(3):
        ang = np.zeros((5, 5), complex)
        j, k = (i + 1) % 3, (i + 2) % 3
        ang[1 + j, 1 + k], ang[1 + k, 1 + j] = -1j, 1j
        h += strength / 2 * np.kron(ang, PAULI[i])
    return h


def hopping(vec):
    """Two-centre integrals, row atom at the origin, column atom at vec."""
    r = np.linalg.norm(vec)
    c = vec / r
    h = np.zeros((5, 5))
    h[0, 0] = V_SS
    h[0, 1:4], h[1:4, 0] = V_SP * c, -V_SP * c
    h[4, 1:4], h[1:4, 4] = V_XP * c, -V_XP * c
    h[1:4, 1:4] = ((V_PP_SIGMA - V_PP_PI) * np.outer(c, c)
                   + V_PP_PI * np.eye(3))
    return h * (BOND / r) ** 2


def bulk(k, strain=NO_STRAIN, shift=np.zeros(3), stagger=0.0):
    """Bulk Hamiltonian; stagger makes the two sublattices unequal."""
    bonds = AB @ (np.eye(3) + strain).T + shift
    hop = sum(np.exp(1j * (k @ d)) * hopping(d) for d in bonds)
    hop = np.kron(hop, I2)
    site = np.kron(ONSITE, I2) + spin_orbit(SO_COUPLING)
    off = stagger * np.eye(10)
    return np.block([[site + off, hop], [hop.conj().T, site - off]])


def film(k, layers, field=0.0, so=SO_COUPLING, strain=NO_STRAIN,
         shift_z=0.0, grade=0.0, screened=False, dipole=0.0):
    """(001) film; grade is the extra normal strain at the two faces."""
    d = AB @ (np.eye(3) + strain).T + np.array([0, 0, shift_z])
    up = [d[[0, 3]], -d[[1, 2]]]
    down = [d[[1, 2]], -d[[0, 3]]]
    steps = []
    for n in range(layers - 1):
        bonds = up[n % 2].copy()
        bonds[:, 2] *= 1 + grade * (2 * (n + 1) / layers - 1)
        steps.append(bonds)
    z = np.concatenate([[0], np.cumsum([b[0, 2] for b in steps])])
    z -= (z[0] + z[-1]) / 2
    width = z[-1] - z[0]
    pot = MV_CM * field * z
    if screened:              # field falls linearly to zero at the back
        pot = MV_CM * field * (z / 2 + z ** 2 / (2 * width))
    h = np.zeros((10 * layers, 10 * layers), complex)
    for n in range(layers):
        site = ONSITE + pot[n] * np.eye(5)
        site[0, 3] += MV_CM * field * dipole
        site[3, 0] += MV_CM * field * dipole
        dangling = []
        if n == 0:
            dangling += list(down[n % 2])
        if n == layers - 1:
            dangling += list(up[n % 2])
        for vec in dangling:
            c = vec / np.linalg.norm(vec)
            hyb = np.concatenate([[0.5], np.sqrt(3) / 2 * c, [0]])
            site = site + HYBRID_SHIFT * np.outer(hyb, hyb)
        a = slice(10 * n, 10 * n + 10)
        h[a, a] = np.kron(site, I2) + spin_orbit(so)
        if n < layers - 1:
            b = slice(10 * n + 10, 10 * n + 20)
            hop = sum(np.exp(1j * (k @ v[:2])) * hopping(v)
                      for v in steps[n])
            h[a, b] = np.kron(hop, I2)
            h[b, a] = h[a, b].conj().T
    return h


def pair_gap(h):
    """Largest splitting within consecutive pairs of levels."""
    e = np.linalg.eigvalsh(h)
    return np.max(e[1::2] - e[::2])


def pt_matrix(atoms):
    """Unitary part of PT: reverse atom order, orbital parity, i sigma_y."""
    parity = np.diag([1, -1, -1, -1, 1])
    return np.kron(np.eye(atoms)[::-1], np.kron(parity, 1j * PAULI[1]))


def hole_split(k, layers, **options):
    e = np.linalg.eigvalsh(film(k, layers, **options))
    return e[4 * layers - 5] - e[4 * layers - 6]


def hole_spin(k, layers, field):
    """Pauli-vector expectation in the upper state of the top hole pair."""
    _, vec = np.linalg.eigh(film(k, layers, field))
    psi = vec[:, 4 * layers - 5].reshape(-1, 2)
    return np.array([np.einsum('ia,ab,ib->', psi.conj(), s, psi).real
                     for s in PAULI])


# Bulk: arbitrary homogeneous strain and sublattice shift
rng = np.random.default_rng(7)
worst_strained, worst_polar = 0.0, 0.0
theta = pt_matrix(2)
assert np.allclose(theta @ theta.conj(), -np.eye(20))
for _ in range(60):
    m = rng.uniform(-0.03, 0.03, (3, 3))
    eps = (m + m.T) / 2
    u = rng.uniform(-0.01, 0.01, 3)
    k3 = rng.uniform(-1, 1, 3) * 2 * np.pi / LATTICE
    h = bulk(k3, eps, u)
    assert np.allclose(theta @ h.conj() @ theta.conj().T, h, atol=1e-11)
    _, states = np.linalg.eigh(h)
    partner = theta @ states[:, 7].conj()
    assert abs(np.vdot(states[:, 7], partner)) < 1e-10
    assert np.linalg.norm(h @ partner - partner
                          * np.vdot(partner, h @ partner)) < 1e-9
    worst_strained = max(worst_strained, pair_gap(h))
    worst_polar = max(worst_polar, pair_gap(bulk(k3, eps, u, 0.5)))
assert worst_strained < 1e-10
assert worst_polar > 1e-4

gamma = np.linalg.eigvalsh(bulk(np.zeros(3)))
split_off = gamma[7] - gamma[3]
assert abs(split_off - 1.5 * SO_COUPLING) < 1e-9
biaxial = np.diag([0.01, 0.01, -0.008])
strained = np.linalg.eigvalsh(bulk(np.zeros(3), biaxial))
hole_doublets = strained[7] - strained[5]
assert gamma[7] - gamma[4] < 1e-10 and hole_doublets > 1e-3

kz = np.linspace(0, 2 * np.pi / LATTICE, 401)
cond = [np.linalg.eigvalsh(bulk(np.array([0, 0, q])))[8] for q in kz]
k_min = kz[int(np.argmin(cond))]
bulk_gap = min(cond) - gamma[7]
KIN = const.hbar ** 2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
dk = 0.1
side = np.linalg.eigvalsh(bulk(np.array([dk, 0, k_min])))[8]
mass_transverse = KIN * dk ** 2 / (side - min(cond))

# Film: device numbers
N = 24
FIELD = 0.5
EPS_SI, EPS_OX = 11.7, 3.9
thickness = N * LATTICE / 4
density = EPS_SI * const.epsilon_0 * FIELD * 1e8 / const.e   # 1/m^2
k_f = np.sqrt(2 * np.pi * density) * 1e-9
E110 = np.array([1, 1]) / np.sqrt(2)
E1M0 = np.array([1, -1]) / np.sqrt(2)
E100 = np.array([1.0, 0.0])
kf = k_f * E110
zero = np.zeros(2)

# At the zone centre the gap is clean and its edge states are not surface states
levels, vectors = np.linalg.eigh(film(zero, N))
film_gap = levels[4 * N - 4] - levels[4 * N - 5]
assert film_gap > bulk_gap
for band in (4 * N - 5, 4 * N - 4):
    weight = (abs(vectors[:, band]) ** 2).reshape(N, 10).sum(axis=1)
    assert weight[0] + weight[-1] < 0.1

# Symmetric film: strain alone cannot split; each broken condition matters
uniaxial = -0.005 * np.array([[1, 1, 0], [1, 1, 0], [0, 0, 0]])
theta_film = pt_matrix(N)
h0 = film(kf, N, strain=uniaxial, shift_z=0.003)
assert np.allclose(theta_film @ h0.conj() @ theta_film.conj().T, h0,
                   atol=1e-10)
film_zero = pair_gap(h0)
assert film_zero < 1e-9
main_split = hole_split(kf, N, field=FIELD)
assert main_split > 1e-5
no_so = pair_gap(film(kf, N, FIELD, so=0.0))
assert no_so < 1e-9
invariant = [zero, np.pi / LATTICE * np.array([1, 1]),
             np.pi / LATTICE * np.array([1, -1]),
             2 * np.pi / LATTICE * E100]
trim_gap = max(pair_gap(film(q, N, FIELD)) for q in invariant)
assert trim_gap < 1e-9
general_k = np.array([0.37, 0.21])
assert np.allclose(np.linalg.eigvalsh(film(general_k, N, FIELD)),
                   np.linalg.eigvalsh(film(-general_k, N, FIELD)),
                   atol=1e-9)
odd_split = hole_split(kf, N + 1)
graded_split = hole_split(kf, N, grade=0.01)
assert odd_split > 1e-7 and graded_split > 1e-7

# Leading law: proportional to field and wavevector
q0, f0 = 0.005, 0.01
base = hole_split(q0 * E110, N, field=f0)
ratio_field = hole_split(q0 * E110, N, field=2 * f0) / base
ratio_k = hole_split(2 * q0 * E110, N, field=f0) / base
assert abs(ratio_field - 2) < 0.02 and abs(ratio_k - 2) < 0.02

# Angular law from the two mirrors
s1 = hole_split(q0 * E110, N, field=FIELD)
s2 = hole_split(q0 * E1M0, N, field=FIELD)
phi = np.pi / 6
s_phi = hole_split(q0 * (np.cos(phi) * E110 + np.sin(phi) * E1M0), N,
                   field=FIELD)
s_law = np.sqrt((s1 * np.cos(phi)) ** 2 + (s2 * np.sin(phi)) ** 2)
assert abs(s_phi / s_law - 1) < 0.01

# Spin reverses with wavevector and with field; for k along [110] it is normal to k
spin = hole_spin(kf, N, FIELD)
assert np.linalg.norm(spin) > 1e-3
assert np.allclose(hole_spin(-kf, N, FIELD), -spin, atol=1e-7)
assert np.allclose(hole_spin(kf, N, -FIELD), -spin, atol=1e-7)
assert abs(spin[:2] @ E110) < 1e-7 and abs(spin[2]) < 1e-7

# Sizes of effects outside the simple picture
e_zero = np.linalg.eigvalsh(film(zero, N, FIELD))
e_kf = np.linalg.eigvalsh(film(kf, N, FIELD))
e_100 = np.linalg.eigvalsh(film(k_f * E100, N, FIELD))
top = slice(4 * N - 6, 4 * N - 4)
fermi = e_zero[top].mean() - e_kf[top].mean()
fermi_100 = e_zero[top].mean() - e_100[top].mean()
mass_110 = KIN * k_f ** 2 / fermi
mass_100 = KIN * k_f ** 2 / fermi_100
next_subband = e_zero[4 * N - 5] - e_zero[4 * N - 7]
electron_split = e_kf[4 * N - 3] - e_kf[4 * N - 4]
screened_split = hole_split(kf, N, field=FIELD, screened=True)
DIPOLE = 0.05
dipole_split = hole_split(kf, N, field=FIELD, dipole=DIPOLE)
strain_split = hole_split(kf, N, field=FIELD, strain=uniaxial)
MOBILITY, TEMPERATURE = 100.0, 300.0
tau = mass_110 * const.m_e * MOBILITY * 1e-4 / const.e
broadening = const.hbar / tau / const.e
thermal = const.k * TEMPERATURE / const.e
OXIDE, BARRIER, OXIDE_MASS = 2.0, 4.5, 0.4
kappa = np.sqrt(OXIDE_MASS * BARRIER / KIN)
tunnel = np.exp(-2 * kappa * OXIDE)
drop = MV_CM * FIELD * (N - 1) * LATTICE / 4

print(f"Lattice constant, input: {LATTICE:.3f} nm")
print(f"Spin-orbit lambda, input: {1e3*SO_COUPLING:.1f} meV")
print(f"Bulk gap: {bulk_gap:.3f} eV")
print(f"Bulk split-off energy: {1e3*split_off:.2f} meV")
print(f"Bulk transverse electron mass: {mass_transverse:.2f} m_e")
print(f"Worst pair splitting, 60 strained cases: {worst_strained:.1e} eV")
print(f"Same, sublattices offset +-0.5 eV: {1e3*worst_polar:.2f} meV")
print(f"Biaxial strain xx=yy, zz: {biaxial[0,0]:.3f}, {biaxial[2,2]:.3f}")
print(f"Hole doublet separation by that strain: {1e3*hole_doublets:.1f} meV")
print(f"Film layers, thickness: {N}, {thickness:.2f} nm")
print(f"Film gap at zone centre, no field: {film_gap:.3f} eV")
print(f"Silicon field, input: {FIELD:.2f} MV/cm")
print(f"Sheet hole density: {density*1e-4:.2e} cm^-2")
print(f"Fermi wavevector: {k_f:.3f} 1/nm")
print(f"Pair splitting, strained film, no field: {film_zero:.1e} eV")
print(f"Hole splitting in field at kF [110]: {1e3*main_split:.4f} meV")
print(f"Same in joule: {main_split*const.e:.3e} J")
for f in (0.25, 1.0):
    print(f"Hole splitting at kF, {f:.2f} MV/cm: "
          f"{1e3*hole_split(kf, N, field=f):.4f} meV")
for q in (0.1, 0.2):
    print(f"Hole splitting at k={q:.1f} 1/nm, {FIELD:.1f} MV/cm: "
          f"{1e3*hole_split(q*E110, N, field=FIELD):.4f} meV")
print(f"Pair splitting, field but no spin-orbit: {no_so:.1e} eV")
print(f"Pair splitting, field, invariant k: {trim_gap:.1e} eV")
print(f"Small-k test wavevector: {q0:.3f} 1/nm")
print(f"Small-field test field: {f0:.3f} MV/cm")
print(f"Splitting ratio, field doubled: {ratio_field:.4f}")
print(f"Splitting ratio, k doubled: {ratio_k:.4f}")
print(f"Small-k slope [110]: {1e3*s1/q0:.4f} meV nm")
print(f"Small-k slope [1-10]: {1e3*s2/q0:.4f} meV nm")
print(f"Slope 30 deg from [110], direct: {1e3*s_phi/q0:.4f} meV nm")
print(f"Slope 30 deg from [110], law: {1e3*s_law/q0:.4f} meV nm")
print(f"Spin (Pauli) along [1-10], upper state: {spin[:2] @ E1M0:.4f}")
print(f"Odd film (25 layers), no field, splitting: {1e3*odd_split:.4f} meV")
print(f"Graded strain +-1%, no field, splitting: {1e3*graded_split:.4f} meV")
print(f"Field plus 1% [110] compression: {1e3*strain_split:.4f} meV")
print(f"Field falling to zero at back: {1e3*screened_split:.4f} meV")
print(f"With on-site dipole {DIPOLE:.2f} nm: {1e3*dipole_split:.4f} meV")
print(f"Lowest conduction pair at kF, splitting: {1e3*electron_split:.4f} meV")
print(f"Fermi energy along [110]: {1e3*fermi:.1f} meV")
print(f"Next hole subband below top: {1e3*next_subband:.1f} meV")
print(f"Hole mass at kF [110], [100]: {mass_110:.3f}, {mass_100:.3f} m_e")
print(f"Thermal energy at {TEMPERATURE:.0f} K: {1e3*thermal:.1f} meV")
print(f"Mobility, rough input: {MOBILITY:.0f} cm2/Vs")
print(f"Collision broadening hbar/tau: {1e3*broadening:.1f} meV")
print(f"Oxide field: {FIELD*EPS_SI/EPS_OX:.2f} MV/cm")
print(f"Potential drop across film: {drop:.3f} V")
print(f"Oxide thickness, barrier: {OXIDE:.1f} nm, {BARRIER:.1f} eV")
print(f"Oxide tunnelling mass, input: {OXIDE_MASS:.1f} m_e")
print(f"Oxide amplitude decay length: {1/kappa:.3f} nm")
print(f"Oxide tunnelling factor: {tunnel:.1e}")
print("all tests passed")
```

Printed output:

```
Lattice constant, input: 0.543 nm
Spin-orbit lambda, input: 30.0 meV
Bulk gap: 1.153 eV
Bulk split-off energy: 45.00 meV
Bulk transverse electron mass: 1.60 m_e
Worst pair splitting, 60 strained cases: 2.0e-14 eV
Same, sublattices offset +-0.5 eV: 10.05 meV
Biaxial strain xx=yy, zz: 0.010, -0.008
Hole doublet separation by that strain: 150.1 meV
Film layers, thickness: 24, 3.26 nm
Film gap at zone centre, no field: 1.269 eV
Silicon field, input: 0.50 MV/cm
Sheet hole density: 3.23e+12 cm^-2
Fermi wavevector: 0.451 1/nm
Pair splitting, strained film, no field: 1.4e-13 eV
Hole splitting in field at kF [110]: 1.4838 meV
Same in joule: 2.377e-22 J
Hole splitting at kF, 0.25 MV/cm: 0.7661 meV
Hole splitting at kF, 1.00 MV/cm: 2.5490 meV
Hole splitting at k=0.1 1/nm, 0.5 MV/cm: 0.2419 meV
Hole splitting at k=0.2 1/nm, 0.5 MV/cm: 0.2019 meV
Pair splitting, field but no spin-orbit: 7.5e-14 eV
Pair splitting, field, invariant k: 9.9e-14 eV
Small-k test wavevector: 0.005 1/nm
Small-field test field: 0.010 MV/cm
Splitting ratio, field doubled: 2.0002
Splitting ratio, k doubled: 1.9975
Small-k slope [110]: 2.8215 meV nm
Small-k slope [1-10]: 0.5781 meV nm
Slope 30 deg from [110], direct: 2.4610 meV nm
Slope 30 deg from [110], law: 2.4606 meV nm
Spin (Pauli) along [1-10], upper state: 0.6849
Odd film (25 layers), no field, splitting: 0.5778 meV
Graded strain +-1%, no field, splitting: 1.4717 meV
Field plus 1% [110] compression: 0.6085 meV
Field falling to zero at back: 0.8116 meV
With on-site dipole 0.05 nm: 1.5131 meV
Lowest conduction pair at kF, splitting: 0.0167 meV
Fermi energy along [110]: 20.9 meV
Next hole subband below top: 27.8 meV
Hole mass at kF [110], [100]: 0.370, 0.328 m_e
Thermal energy at 300 K: 25.9 meV
Mobility, rough input: 100 cm2/Vs
Collision broadening hbar/tau: 31.3 meV
Oxide field: 1.50 MV/cm
Potential drop across film: 0.156 V
Oxide thickness, barrier: 2.0 nm, 4.5 eV
Oxide tunnelling mass, input: 0.4 m_e
Oxide amplitude decay length: 0.145 nm
Oxide tunnelling factor: 1.1e-12
all tests passed
```
